Critical thickness for a gliding partial with stacking-fault energy

**1. The situation**

A thin crystal film grown on a thick substrate can match the substrate's in-plane lattice spacing by straining. If a dislocation already threads through the film, the misfit stress pushes it sideways on an inclined glide plane. As it moves, it leaves a misfit dislocation at the interface, and this relieves part of the strain. In a thin film the new line costs more energy than the relief provides; in a thick film the relief wins.

When the moving dislocation is a Shockley partial, it leaves a second object: a stacking fault on the glide plane, from the interface up to the free surface. The fault area grows with film thickness, just as the released energy does. Thickening the film therefore cannot help if the fault costs more per unit thickness than the stress releases. The questions are where this strain limit lies, and how the critical thickness behaves above it.

**2. Assumptions and energy balance**

The film has a (001) surface, thickness h and equibiaxial misfit strain ε, positive in tension. Film and substrate are linearly elastic with equal constants. The dislocation spacing is large, so a single line can be considered. The threading segment already exists. Lattice friction and surface-step energy are left out at first.

Let the threading segment advance steadily by unit distance. Its own energy does not change, because its shape is carried along unchanged. The advance converts unit length of film from the state far ahead, coherent and unfaulted, to the state far behind, with a misfit line and a fault. The energy change per unit length is

ΔE = line energy + fault energy − work of the misfit stress.

The critical thickness is where ΔE passes from positive to negative as h increases.

**3. The misfit stress and its work**

Let z be the film normal. The surface is free, so σ_zz = 0. For a cubic (001) film,

0 = C11 ε_zz + 2 C12 ε, hence ε_zz = −2(C12/C11) ε.

The in-plane normal stress is

σ = (C11 + C12) ε + C12 ε_zz = M ε,
M = C11 + C12 − 2 C12²/C11.

Let t be the direction of the misfit line, m the in-plane direction perpendicular to it, and φ the angle between glide plane and film plane. The glide-plane normal, pointing from the lower block to the upper one, is

n = m sin φ + z cos φ.

The Burgers vector b is defined here as the displacement of the upper block relative to the lower. The stress does work b·σ·n per unit slipped area. The sign follows from a simple case: under tension along n, moving the blocks apart along n releases energy. There is no factor 1/2, because the misfit stress is present before the slip; the energy of the dislocation's own field is counted separately as line energy.

The stress has only in-plane components, so

b·σ·n = M ε b_m sin φ, with b_m = b·m.

The slipped strip has width h/sin φ. The work per unit length is therefore

(M ε b_m sin φ)(h/sin φ) = M ε b_m h.

Slip is driven when ε b_m > 0. From here on ε and b_m denote magnitudes, with the sign of b chosen so that work is released.

**4. The line energy**

First take an edge dislocation in an infinite isotropic medium, with b along x and the line at the origin. Its stress follows from the Airy function

χ = −D y ln r,
σ_xx = ∂²χ/∂y², σ_yy = ∂²χ/∂x², σ_xy = −∂²χ/∂x∂y.

Here ∇²χ = −2D y/r², which is harmonic, so χ satisfies the required biharmonic equation. In plane strain, with shear modulus μ and Poisson ratio ν,

2μ ∂u_x/∂x = σ_xx − ν(σ_xx + σ_yy) = (1 − ν)∇²χ − ∂²χ/∂x².

Since ∂θ/∂x = −y/r² for the polar angle θ, integration gives

2μ u_x = 2(1 − ν) D θ − ∂χ/∂x.

The last term is single-valued. One turn about the line changes θ by 2π, and the displacement must change by b:

2μ b = 4π(1 − ν) D, so D = μb/[2π(1 − ν)].

(The companion displacement, 2μ u_y = −2(1 − ν) D ln r − ∂χ/∂y, is single-valued and gives the correct shear strain.) On the glide plane y = 0 the shear stress is D/x. Creating the dislocation by slip on this plane takes half the final stress times b, since the stress builds up with the slip. Between radii r₁ and r₂ this gives

(b/2) ∫ D dx/x = μb²/[4π(1 − ν)] ln(r₂/r₁).

For a screw dislocation the displacement bθ/2π gives a stress μb/(2πr) and an energy (μb²/4π) ln(r₂/r₁). In an isotropic medium the screw and edge fields have no common stress components, so their energies add. If b makes angle β with the line, the screw part is b cos β and the edge part b sin β:

A = (μb²/4π)[cos²β + sin²β/(1 − ν)]
  = μb²(1 − ν cos²β)/[4π(1 − ν)].

Now place the line at depth h below a free surface. For a small core radius r₁ the energy per unit length depends on the lengths only through h/r₁, by dimensions. Changing r₁ at fixed h adds or removes a thin shell where the infinite-medium field holds, which changes the energy by A times the logarithm of the radius ratio. Hence

E_line = A ln(h/r₁) + constant = A ln(h/r0).

The constant, which also contains the core energy, has been absorbed into an effective cutoff r0 = b/α. Elasticity does not supply α. The form requires h ≫ r0.

**5. The critical thickness**

The fault strip costs γh/sin φ, where γ is the fault energy per area. Collecting the three terms,

ΔE(h) = A ln(h/r0) − G h,
G = M ε b_m − γ/sin φ.

Setting ΔE = 0 gives ln(h/r0) = G h/A. Exponentiating and rearranging,

h exp(−G h/A) = r0,
(−G h/A) exp(−G h/A) = −G r0/A.

The Lambert function W is defined by W e^W = argument, so

h_c = −(A/G) W₋₁(−G r0/A).

The choice of branch follows from the shape of ΔE. Its second derivative, −A/h², is negative. For G > 0 it has one maximum, at h = A/G, of height A[ln(A/(G r0)) − 1]. If this height is positive there are two roots. The lower one lies at core dimensions and is an artefact of the cutoff. The upper one, with h > A/G, is where a growing film first gains energy by forming the line and fault. There G h/A > 1, so W < −1, which is the branch W₋₁.

**6. The minimum strain**

If G ≤ 0, then for every h > r0 the logarithm is positive and −G h is not negative. Thus ΔE > 0, and no critical thickness exists. A solution requires G > 0:

ε > ε_min = γ/(M b_m sin φ).

This threshold contains neither A nor r0. It compares two energies that are both proportional to thickness, and the logarithmic line energy drops out. Equivalently, the resolved shear stress times b must exceed γ: the force on the partial must exceed the pull of its own fault.

The balance can be solved explicitly for strain:

ε_c(h) = ε_min + A ln(h/r0)/(M b_m h).

The second term falls to zero as h → ∞, so the threshold is approached only in the limit of a very thick film. Just above it, write y = G h_c/A. Then

y = ln[A/(G r0)] + ln y.

As G → 0 the first logarithm dominates and h_c ≈ (A/G) ln[A/(G r0)]. Since G = M b_m(ε − ε_min), the thickness diverges slightly faster than 1/(ε − ε_min). The dropped term ln y fades only slowly: in the example below, at 1.01 ε_min this form gives 8.9 µm against the full root of 11 µm.

There is also an upper limit. The function ln(h/r0)/h has derivative [1 − ln(h/r0)]/h², which vanishes at h = e r0. Its maximum gives

ε_max = ε_min + A/(e M b_m r0).

Above this strain the model finds no barrier at any h ≥ r0. This marks the failure of the logarithmic model at atomic thickness; it does not predict a critical thickness of zero.

**7. Which partial leads**

The two senses of a Shockley displacement are not equivalent. In an fcc lattice with cubic constant a, an atom on a (111) plane has three neighbours in the plane above, displaced by (a/2)[110], (a/2)[101] and (a/2)[011]. The parts of these vectors lying in the (111) plane are

d₁ = (a/6)[1 1 −2], d₂ = (a/6)[1 −2 1], d₃ = (a/6)[−2 1 1],

with d₁ + d₂ + d₃ = 0. Shifting the upper block by d₁ changes the offset d₂ into −d₃ and d₃ into −d₂, which are hollow sites of the other kind. The neighbour distance a/√2 is kept, and the result is a stacking fault. Shifting by −d₁ makes the first offset zero: an atom sits directly above another at distance a/√3. That configuration is not the low-energy fault. In zincblende the same argument holds if each fcc site carries a Cd–Te pair bonded along [111].

Take the line along t = [1 −1 0]/√2, so that m = [1 1 0]/√2 and sin φ = √(2/3). The vector d₁ is perpendicular to t, which makes it a 90° partial, and d₁·m = +a/(3√2). Tension drives it. The vectors d₂ and d₃ make angles of 30° with the line, and their component along m is −a/(6√2). Compression drives them.

In tension b_m sin φ = a/(3√3), and therefore

ε_min(tension) = 3√3 γ/(M a).

In compression b_m is half as large, so

ε_min(compression) = 6√3 γ/(M a).

The factor of two comes from geometry: equal fault area, half the useful displacement.

**8. Competition with the perfect dislocation**

A trailing partial −d₂ can follow the leading d₁ on the same plane. Together they give d₁ − d₂ = (a/2)[0 1 −1], a lattice vector, so the fault disappears. The result is a perfect 60° dislocation. Treated as one compact line, it has

ΔE₆₀ = A₆₀ ln(h/r₆₀) − M ε b_m,₆₀ h.

There is no fault term, and hence no fault threshold. A strain below ε_min excludes the isolated partial, not relaxation in general.

In tension b_m,₆₀ = b_m,₉₀ + b_m,₃₀. The perfect state has lower energy than the faulted one when

(M ε b_m,₃₀ + γ/sin φ) h > A₆₀ ln(h/r₆₀) − A₉₀ ln(h/r₉₀).

The left side contains the extra strain relief and the recovered fault energy; the right side is the extra line energy.

**9. Example: a CdZnTe film on CdTe**

Zinc reduces the lattice constant, so a Cd(1−x)Zn(x)Te film on CdTe(001) is in tension. Rough CdTe values are a = 0.65 nm, C11, C12, C44 = 54, 37, 20 GPa and γ = 10 mJ/m². The strain is chosen as 1.0 %. With a rough full mismatch of 6 % between ZnTe and CdTe, this corresponds to x ≈ 0.17. The cutoff parameter is α = 2.

The biaxial modulus is

M = 54 + 37 − 2(37²)/54 = 40.3 GPa.

For the line energy, the mean of the Voigt and Reuss averages of the cubic constants gives μ = 14.19 GPa and ν = 0.350. The 90° partial has b = 0.2654 nm, b_m = 0.1532 nm and r0 = 0.1327 nm. Thus

A₉₀ = 14.19×10⁹ (0.2654×10⁻⁹)²/(4π × 0.650)
  = 122.4 pJ/m.

The work and fault terms per unit thickness are

M ε b_m = 0.403×10⁹ × 0.1532×10⁻⁹ J/m² = 61.7 mJ/m²,
γ/sin φ = 10/0.8165 = 12.25 mJ/m²,
G = 61.74 − 12.25 = 49.49 mJ/m².

So A/G = 2.473 nm. The root is h_c = 10.9 nm, as substitution confirms:

2.473 ln(10.90/0.1327) = 10.9 nm.

With the fault cost omitted and all else fixed, the thickness would be 8.2 nm. The fault raises it by about one third of that value.

The minimum strain is

ε_min = 0.010/(40.3×10⁹ × 0.1532×10⁻⁹ × 0.8165)
  = 0.20 %,

or x ≈ 0.03. At 1.01 times this threshold strain, h_c is 11 µm. The upper limit of the logarithmic model is 5.7 %, where h is only 0.36 nm; continuum elasticity has lost its footing well before that.

For the perfect dislocation A₆₀ = 335.0 pJ/m and b_m = 0.2298 nm, which give h_c = 15.2 nm at 1.0 % strain. The partial therefore comes first. The faulted state remains lower in energy than the perfect one up to 20.6 nm, where the trailing partial becomes favourable. Between 15.2 and 20.6 nm the perfect dislocation already beats the coherent film, but not the faulted film.

The order depends on strain. The critical thicknesses are:

0.25 %: partial 296 nm, perfect 86 nm
0.50 %: partial 37.0 nm, perfect 36.7 nm
1.00 %: partial 10.9 nm, perfect 15.2 nm
2.00 %: partial 3.6 nm, perfect 5.9 nm

The two are equal at about 0.5 % and 36 nm. This crossing is rough: it assumes the same α for both lines and neglects the splitting of the perfect dislocation into partials. With these inputs the repulsion between the partials, (A₆₀ − A₉₀ − A₃₀)/s at separation s, balances γ at s ≈ 12 nm in unstressed bulk. Where both partials lie in the stressed film, tension pulls the leading one harder than the trailing one, which favours a wider split. For a pair gliding in stressed bulk with equal drag on both partials, γ is reduced by half the difference of the two forces, M ε sin φ (b_m,₉₀ − b_m,₃₀)/2. This cancels γ at ε = 4ε_min ≈ 0.8 %; above that such a pair does not stay bound, so a compact line is a poor picture of the gliding thread at 1 % and 2 %. The unstressed value is already comparable with the film thickness, so the compact-line values are estimates too. If the two partials of the misfit line may sit at separate depths, with their isotropic interaction below the free surface included and the same α, the leading one moves into the substrate. The perfect thicknesses from 0.25 to 1 % strain then fall by about 10 % (15.2 to about 14 nm), the 20.6 nm falls to about 17 nm, and the crossing moves to about 0.6 % and 27 nm. Near the threshold the partial loses because little driving force remains after the fault is paid for. At higher strain the fault is a smaller fraction of the work, and the partial's much smaller ratio A/b_m (0.80 J/m² for the 90° partial against 1.46 J/m² for the perfect line) decides.

In compression of the same magnitude, the 30° partial has h_c = 25.5 nm, against 15.2 nm for the perfect dislocation. At equal thickness, from e r₆₀ (about 0.6 nm) up to 10 µm, the strain needed by the 30° partial exceeds that of the perfect dislocation by at least 0.28 percentage points. For these parameters an isolated partial is thus never the first to become favourable in compression over that range.

**10. What the model leaves out**

The following changes are made one at a time, relative to h_c = 10.9 nm for the partial in tension at 1.0 % strain.

The cutoff is the weakest input to the line energy. Taking α = 1 or 4 gives 8.6 or 13.1 nm, but leaves ε_min unchanged. Halving or doubling γ gives 9.4 or 15.7 nm and changes ε_min in proportion. Using the full cubic line coefficient, 125.3 pJ/m, gives 11.2 nm.

A friction stress τ_f dissipates τ_f b per unit swept area. In the condition for advance it acts like extra fault energy:

γ → γ + τ_f b.

A rough 10 MPa adds 2.7 mJ/m². It raises h_c to 11.9 nm and the minimum strain for motion to 0.25 %.

The slip also exposes a strip of side surface of width b. With a rough surface energy of 0.3 J/m² this costs 80 pJ/m and raises h_c to 12.9 nm. Being independent of h, this cost does not move ε_min. A rough differential thermal strain of 0.015 %, added to the misfit, gives 10.6 nm; an assumed 5 % increase in all elastic constants gives 10.7 nm, and linear interpolation to typical ZnTe constants, which raises the three constants unequally and lowers ν, gives about 10.3 nm.

The supply of threading segments is a separate matter. For a fresh faulted half-loop of radius R at the surface, a rough energy is

E(R) = πR A ln(R/r0) − (πR²/2)(τb − γ),

with resolved shear stress τ = 190 MPa. Using the 90° coefficient A₉₀ all round the loop, which overstates the line energy, the maximum is about 84 eV at R ≈ 18 nm, while kT is 0.049 eV at 570 K. Such a loop would reach a depth R sin φ ≈ 15 nm, more than the film thickness at h_c, so the number is an order of magnitude only. It is still far too large for thermal nucleation at a perfect surface. Within this estimate, relaxation near h_c needs existing threads or strong stress concentrators.

**11. Use for a real film**

The composition and strain are realistic for CdZnTe epitaxy, and the elastic constants and fault energy are of the right size for CdTe, though only rough. Among other things, real films depart from the model through friction, which also differs between dislocations of different core polarity, and through a limited supply of threads. The first moves the example by about 1 nm for 10 MPa. The second can delay relaxation by an amount that an energy balance cannot give. The 10.9 nm is therefore an estimate of where glide of an existing 90° partial becomes energetically possible, not a predicted onset of measured relaxation.

For a design based on this balance, a first estimate of the limit is the smaller of the partial and perfect thicknesses, for the actual sign of strain. At 0.25 % tension that is 86 nm, set by the perfect dislocation; at 1.0 % it is 10.9 nm, set by the partial. Splitting of the perfect dislocation, neglected here, lowers the first value by about 10 %. Halving or doubling the uncertain α moves these values by roughly 10 to 20 %, and the rough material data add to this. The numerical output below lists the inputs and results to more digits than the rough material data can support.

Values computed for the example and the checks

```
Rough lattice constant a = 0.65 nm
Rough C11, C12, C44 = 54, 37, 20 GPa
Rough fault energy = 10 mJ/m2; core parameter alpha = 2.0
Chosen strain = 1.00 %; rough full misfit = 6 %
Rough Zn fraction x = 0.17
Biaxial modulus M = 40.30 GPa; film stress = 0.403 GPa
Average shear modulus = 14.19 GPa; Poisson ratio = 0.350
Angle phi = 54.74 deg; sin(phi) = 0.8165
|b| partial, perfect = 0.2654, 0.4596 nm
b_m for 90, 30, 60 deg = 0.1532, 0.0766, 0.2298 nm
r0 partial, perfect = 0.1327, 0.2298 nm
A for 90, 30, 60 deg = 122.4, 90.2, 335.0 pJ/m
Misfit work per thickness, 90 deg = 61.74 mJ/m2
Fault cost per thickness = 12.25 mJ/m2
Net drive G = 49.49 mJ/m2
Minimum strain, tension (90 deg) = 0.198 %
Minimum strain, compression (30 deg) = 0.397 %
Zn fraction at tensile minimum strain = 0.033
Upper strain limit of log model = 5.69 %
Thickness at that upper limit = 0.361 nm
h_c 90 deg partial with fault = 10.90 nm
h_c 90 deg partial, fault cost omitted = 8.17 nm
h_c perfect 60 deg = 15.15 nm
Trailing partial favoured above h = 20.61 nm
Crossover strain = 0.505 %; thickness = 36.22 nm
Compression, same strain: h_c 30 deg = 25.47 nm
Compression, least extra strain for 30 deg = 0.287 %
Strain 0.25 %: h_c partial 296.11, perfect 85.67 nm
Strain 0.50 %: h_c partial 37.01, perfect 36.70 nm
Strain 1.00 %: h_c partial 10.90, perfect 15.15 nm
Strain 2.00 %: h_c partial 3.65, perfect 5.86 nm
h_c partial at 1.01 eps_min = 11.35 um
Cubic line coefficient, 90 deg = 125.3 pJ/m
h_c with cubic line coefficient = 11.24 nm
h_c for alpha = 1, 4: 8.60, 13.06 nm
h_c for half, double fault energy: 9.37, 15.68 nm
Rough friction stress = 10 MPa; h_c = 11.90 nm
Minimum strain with friction = 0.251 %
Rough surface energy = 0.3 J/m2; step cost = 79.6 pJ/m
h_c with surface step = 12.93 nm
Rough thermal strain (300 K change) = 0.015 %; h_c = 10.64 nm
Rough alloy stiffening = 5 %; h_c = 10.74 nm
Resolved shear stress on 90 deg partial = 190 MPa
Half-loop estimate: radius = 17.9 nm
Half-loop barrier estimate = 84 eV
Thermal energy at 570 K = 0.049 eV
```
